\section*{Island density after annealing a frozen deposit of monomers}

\section*{The problem}

Atoms are deposited at random on a crystal surface that is too cold for them to move. The flux is then stopped and the surface is warmed. The monomers diffuse, pairs that meet form islands, and islands grow by capturing the remaining monomers. How many islands are left when no monomers remain?

Let $\theta$ be the initial coverage in atoms per surface site, $n$ the monomer density and $N$ the density of islands of two or more atoms, both per site. A dimer is stable and immobile, and so is every larger island. Desorption, detachment and merging of islands are neglected. The treatment is mean-field: encounter rates depend on average densities and not on the arrangement of the atoms. Until part (e), every deposited atom starts as an isolated monomer.

\section*{(a) Rate equations}

\textbf{Question.} Let $D$ be the monomer diffusion coefficient, $A$ the area per site and $\sigma$ the dimensionless capture number, equal and constant for monomers and for islands of all sizes. Derive the equations for $n$ and $N$, tracing the factors of two.

\textbf{Solution.} Write $\rho=n/A$ for the monomers per unit area. By definition of the capture number, a monomer is captured by stationary targets of areal density $\rho_t$ at the rate $\sigma D\rho_t$. Islands are stationary, so capture by islands removes monomers at the rate $\sigma D\rho N/A$ per unit area.

When two monomers approach each other, both move. The mean square displacements of independent walkers add, so their relative diffusion coefficient is $2D$, and one monomer meets others at the rate $2\sigma D\rho$. Multiplying by $\rho$ counts each pair twice, which a factor $1/2$ corrects:
\begin{equation}
\text{dimers formed per area and time}=\tfrac12\,\rho\,(2\sigma D\rho)=\sigma D\rho^2 .
\end{equation}
Multiplication by $A$ converts both rates to rates per site. With
\begin{equation}
K=\frac{\sigma D}{A},
\end{equation}
dimers form at the rate $Kn^2$ and islands capture monomers at the rate $KnN$. A new dimer removes two monomers and a capture removes one, so
\begin{align}
\frac{dn}{dt}&=-2Kn^2-KnN, & n(0)&=\theta,\\
\frac{dN}{dt}&=Kn^2, & N(0)&=0 .
\end{align}
The atoms held in islands increase at the rate $2Kn^2+KnN$, which balances the monomer loss, so the total stays at $\theta$. The densities are pure numbers and $K$ is an inverse time, so the equations keep this form in atomic units.

\section*{(b) The final island density}

\textbf{Question.} Solve for $N$ as a function of a suitable clock, and find its value when the monomers are exhausted.

\textbf{Solution.} Every rate contains the factor $Kn$. Define a capture clock by $d\tau=Kn\,dt$ with $\tau(0)=0$, and let a prime denote $d/d\tau$. Dividing both equations by $Kn$ gives the linear system
\begin{equation}
n'=-2n-N,\qquad N'=n .
\end{equation}
Differentiating the second equation and inserting the first,
\begin{equation}
N''=n'=-2N'-N,\qquad\text{so}\qquad N''+2N'+N=0 .
\end{equation}
Set $N=u\,e^{-\tau}$. Then $N'=(u'-u)e^{-\tau}$ and $N''=(u''-2u'+u)e^{-\tau}$, and the equation becomes
\begin{equation}
(u''-2u'+u)+2(u'-u)+u=u''=0 .
\end{equation}
Thus $u$ is linear in $\tau$. The initial values $N(0)=0$ and $N'(0)=n(0)=\theta$ give $u=\theta\tau$, hence
\begin{equation}
N=\theta\,\tau e^{-\tau},\qquad n=N'=\theta(1-\tau)e^{-\tau}.
\end{equation}
The monomers run out at $\tau=1$, where
\begin{equation}
\boxed{N(\infty)=\frac{\theta}{e}}\approx0.3679\,\theta .
\end{equation}
The solution beyond $\tau=1$ would have negative $n$ and has no physical meaning. Since $N'=n$, the end point is also the maximum of $\tau e^{-\tau}$: islands are created as long as monomers exist.

Of all atoms, a fraction $2/e\approx0.736$ took part in forming dimers. The remaining $1-2/e\approx0.264$ joined existing islands.

The result contains neither $D$ nor $\sigma$. The clock absorbs $K$ even when $K$ depends on time, so within the model a slow warm-up and a sudden one leave the same density. Numerical integration in real time gives $N/\theta=0.367879$ both for an anneal at fixed temperature and for a ramp from 100 to 210 K at 5 K/s, with the parameters of part (g).

A discrete simulation gives the same number. In a well-mixed system of 200\,000 monomers, a moving monomer hits any other monomer or any island with equal probability. The simulation ended with $N/\theta=0.36786$. This rule already puts dimer formation and capture in the ratio $n:N$, as in part (a), so the simulation confirms the solution and not the pair counting itself.

\section*{(c) How long the anneal takes}

\textbf{Question.} Relate $\tau$ to real time at constant $K$, and find the late decay of the monomer density.

\textbf{Solution.} From $dt=d\tau/(Kn)$ and the solution for $n$,
\begin{equation}
K\theta t=\int_0^\tau\frac{e^{s}}{1-s}\,ds
=e\int_{1-\tau}^{1}\frac{e^{-u}}{u}\,du ,
\end{equation}
where $u=1-s$. With $E_1(x)=\int_x^\infty e^{-u}u^{-1}du$ this is
\begin{equation}
K\theta t=e\,[E_1(1-\tau)-E_1(1)] .
\end{equation}
Let $\varepsilon=1-\tau$ be small. Integration by parts gives
\begin{equation}
E_1(\varepsilon)=-e^{-\varepsilon}\ln\varepsilon+\int_\varepsilon^\infty e^{-u}\ln u\,du
\;\to\;-\ln\varepsilon-\gamma ,
\end{equation}
because $\int_0^\infty e^{-u}\ln u\,du=-\gamma$, with $\gamma\approx0.577$ Euler's constant. The time therefore diverges as $\tau\to1$, and the final state is approached without being reached at a finite time. Solving for $\varepsilon$ and using $n\approx\theta\varepsilon/e$,
\begin{equation}
\frac{n}{\theta}\to\exp\!\left[-1-\gamma-E_1(1)-\frac{K\theta t}{e}\right].
\end{equation}
The decay rate $K\theta/e$ equals $KN(\infty)$: the last monomers are captured by an essentially fixed set of islands.

The island density converges sooner than the monomer density. Expanding about the end,
\begin{equation}
N=\frac{\theta}{e}(1-\varepsilon)e^{\varepsilon}
=\frac{\theta}{e}\left[1-\frac{\varepsilon^2}{2}+O(\varepsilon^3)\right],
\end{equation}
so the deficit in $N$ is quadratic in $\varepsilon$, whereas $n$ is linear. When $1\%$ of the monomers remain, $\tau=0.9735$ and $N/\theta=0.36775$, which is about $0.04\%$ below the final value.

\section*{(d) The island sizes}

\textbf{Question.} Find the density $n_s$ of islands with $s$ atoms, and the mean island size at the end.

\textbf{Solution.} Write $n_1=n$. An island of size $s$ appears when a monomer joins a cluster of size $s-1$, and disappears when it captures a monomer itself. For dimers the gain is $Kn^2=Kn\,n_1$, so one equation covers all islands:
\begin{equation}
n_s'=n_{s-1}-n_s,\qquad n_s(0)=0,\qquad s\ge2 .
\end{equation}
With $n_s=v_se^{-\tau}$ this becomes $v_s'=v_{s-1}$, starting from $v_1=\theta(1-\tau)$. Each step is an integration from zero, so
\begin{equation}
n_s=\theta e^{-\tau}\left[\frac{\tau^{s-1}}{(s-1)!}-\frac{\tau^s}{s!}\right].
\end{equation}
At $\tau=1$ the bracket is $(s-1)/s!$, hence
\begin{equation}
n_s(\infty)=\frac{\theta}{e}\,\frac{s-1}{s!}.
\end{equation}
The sum over islands telescopes, since $(s-1)/s!=1/(s-1)!-1/s!$:
\begin{equation}
\sum_{s\ge2}n_s=\frac{\theta}{e}\sum_{s\ge2}\left[\frac1{(s-1)!}-\frac1{s!}\right]=\frac{\theta}{e}.
\end{equation}
The sum over atoms returns the coverage:
\begin{equation}
\sum_{s\ge2}s\,n_s=\frac{\theta}{e}\sum_{s\ge2}\frac1{(s-2)!}=\frac{\theta}{e}\,e=\theta .
\end{equation}
The mean island size is the ratio of the two sums, $e\approx2.72$ atoms, independent of coverage. Half of the islands are dimers, one third are trimers, and one eighth contain four atoms. The random-encounter simulation gave shares of 0.4999, 0.3333 and 0.1252 for these sizes.

\section*{(e) Islands already present after deposition}

\textbf{Question.} Random deposition places some atoms next to each other. Let the anneal start with monomer density $m$ and island density $a$. How does the final density change?

\textbf{Solution.} The differential equation is unchanged, and its general solution is $N=(a+b\tau)e^{-\tau}$, which satisfies $N(0)=a$. Its derivative is
\begin{equation}
n=N'=(b-a-b\tau)e^{-\tau}.
\end{equation}
The condition $n(0)=m$ gives $b=m+a$. The monomers vanish at $\tau_*=1-a/b$, where $a+b\tau_*=b$, so
\begin{equation}
N(\infty)=b\,\exp\!\left(\frac ab-1\right),\qquad b=m+a .
\end{equation}
The sizes of the initial islands enter only through the number of monomers they leave.

If all initial islands are dimers, $m=\theta-2a$ and $b=\theta-a$. With $x=a/\theta$,
\begin{align}
\ln\frac{eN(\infty)}{\theta}&=\ln(1-x)+\frac{x}{1-x}\notag\\
&=\left(-x-\frac{x^2}{2}\right)+(x+x^2)+O(x^3)
=\frac{x^2}{2}+O(x^3).
\end{align}
The first-order change cancels. The derivatives of $N(\infty)$ at $a=0$ show why:
\begin{equation}
\frac{\partial N(\infty)}{\partial m}=\frac1e,\qquad
\frac{\partial N(\infty)}{\partial a}=\frac1e+\frac1e=\frac2e .
\end{equation}
One added dimer contributes $2/e$ final islands, and the two monomers it replaces would have contributed the same. A trimer replaces three monomers, so each initial trimer lowers the final count by $1/e$ at first order.

For $x=0.05$ the leading estimate of the relative change is $0.05^2/2=0.00125$. Integration of the rate equations gives 0.00134, the difference being of higher order in $x$.

\section*{(f) Unequal capture numbers}

\textbf{Question.} Let islands capture monomers at the rate $rKnN$, with constant $r$, while dimers still form at the rate $Kn^2$. Find the final density and its limits.

\textbf{Solution.} With the same clock, $n'=-2n-rN$ and $N'=n$, so
\begin{equation}
N''+2N'+rN=0 .
\end{equation}
For $r>1$ put $w=\sqrt{r-1}$. The roots are $-1\pm iw$, and the initial conditions select
\begin{equation}
N=\frac{\theta}{w}e^{-\tau}\sin w\tau,\qquad
n=\theta e^{-\tau}\left(\cos w\tau-\frac{\sin w\tau}{w}\right).
\end{equation}
The monomers first vanish when $\tan w\tau_*=w$. Then $\sin w\tau_*=w/\sqrt{1+w^2}=w/\sqrt r$, and
\begin{equation}
N(\infty)=\frac{\theta}{\sqrt r}\exp\!\left(-\frac{\arctan w}{w}\right),\qquad r>1 .
\end{equation}
For $r<1$ put $\kappa=\sqrt{1-r}$. The sine becomes a hyperbolic sine, the end condition is $\tanh\kappa\tau_*=\kappa$, and $\sinh\kappa\tau_*=\kappa/\sqrt r$, so
\begin{equation}
N(\infty)=\frac{\theta}{\sqrt r}\exp\!\left(-\frac{\operatorname{artanh}\kappa}{\kappa}\right),\qquad r<1 .
\end{equation}

As $r\to1$, both quotients in the exponents tend to one and $\theta/e$ returns. For $r\to0$, use $1-\kappa^2=r$ to write
\begin{equation}
\operatorname{artanh}\kappa=\frac12\ln\frac{1+\kappa}{1-\kappa}
=\ln\frac{1+\kappa}{\sqrt r}.
\end{equation}
Then
\begin{equation}
N(\infty)=\theta\,\frac{r^{(1/\kappa-1)/2}}{(1+\kappa)^{1/\kappa}}\to\frac{\theta}{2},
\end{equation}
because $1/\kappa-1\approx r/2$ and $r^{r/4}\to1$. Islands then capture nothing and all atoms end in dimers. For $r\gg1$ the exponent tends to zero as $-\pi/(2\sqrt r)$, and $N(\infty)$ approaches $\theta/\sqrt r$: early islands consume most of the monomers. The approach is slow, with $N(\infty)\sqrt r/\theta=0.66$ at $r=10$ and $0.86$ at $r=100$.

The values of $N(\infty)/\theta$ are 0.407, 0.322 and 0.294 for $r=0.5$, 2 and 3. The case $r=2$ also shows what the factor in part (a) is worth. If dimers formed at the rate $Kn^2/2$ while islands still captured at $KnN$, the ratio would be $r=2$, and the density would be $0.322\,\theta$ instead of $0.368\,\theta$.

\section*{(g) A cold deposit on a GaN-like surface}

\textbf{Question.} Take a triangular lattice of sites with spacing $\ell=3.2$ angstrom, a hopping barrier of 0.40 eV, a total attempt rate of $10^{13}$ s$^{-1}$, $\sigma=3$ and $\theta=0.02$. Deposition lasts 10 s at 100 K and the anneal is at 200 K. Find the final density and the time scale, and size the neglected effects. Assume a pair binding of 0.30 eV and a dimer hopping barrier of 0.60 eV.

\textbf{Solution.} The spacing and the hopping barrier are rough values for Ga adatoms on Ga-terminated GaN(0001); on an N-rich surface the barrier is much higher. The other parameters are round assumptions.

\emph{Density.} The site area is $A=(\sqrt3/2)\ell^2=8.868$ angstrom$^2$. The final density is $0.02/e=0.00736$ per site, or
\begin{equation}
\frac{0.007358}{8.868}=8.3\times10^{-4}\ \text{angstrom}^{-2}
=8.3\times10^{12}\ \text{cm}^{-2}.
\end{equation}

\emph{Time.} The hop rate at 200 K is $h=10^{13}\exp(-0.40\ \mathrm{eV}/k_BT)=833$ s$^{-1}$. In two dimensions $4Dt=h\ell^2t$, so $D=h\ell^2/4$ and
\begin{equation}
K\theta=\frac{\sigma h\ell^2\theta}{4A}=\frac{\sigma h\theta}{2\sqrt3}
=\frac{3\times832.6\times0.02}{3.464}\ \text{s}^{-1}=14.4\ \text{s}^{-1}.
\end{equation}
By part (c), the monomer density falls to $1\%$ of $\theta$ after 0.54 s. The capture number affects this time but not the final density.

\emph{Thermal events.} During deposition a monomer makes about $7\times10^{-7}$ hops, so the deposit is frozen. A monomer that survived for the whole 0.54 s would make $M=449$ hops. If breaking a dimer requires the hopping barrier plus the binding energy $E_b$, with the same attempt rate, the expected number of dissociations per dimer in that time is
\begin{equation}
M e^{-E_b/k_BT}=1.2\times10^{-5}.
\end{equation}
A dimer makes about 0.004 hops. Both effects are negligible here.

The time to reach $1\%$ scales as $1/h$, so $M$ does not depend on temperature at fixed $\theta$ and $\sigma$. Setting the number of dissociations to 0.01 gives
\begin{equation}
T=\frac{E_b}{k_B\ln(M/0.01)}=325\ \text{K}.
\end{equation}
This limit concerns dissociation only, in an anneal stopped at the $1\%$ point. At 325 K that point is reached after only $7\times10^{-5}$ s. A longer hold allows more dissociation: for a hold of 1 s, the same criterion is met near 235 K. With the assumed barrier a dimer makes about 0.36 hops at 325 K before the $1\%$ point, and 0.01 hops near 217 K. A hop changes $N$ only if the dimer meets another island, which has a chance of about $\sigma N/(2\sqrt3)\approx0.006$ per hop. In rate equations extended by each process, with the same $\sigma$, dimer hopping lowers $N$ at 325 K by about $0.1\%$ and dissociation lowers it by about $0.4\%$.

\emph{Space and geometry.} Random walkers on the triangular lattice show how well the mean-field picture works. They start at random distinct sites and stop on touching another atom, and connected atoms count as one island. Eight runs on $300\times300$ sites at each coverage gave the following densities, with standard errors of the mean.
\begin{center}
\begin{tabular}{lcc}
 & $\theta=0.02$ & $\theta=0.005$\\
initial monomers per atom & 0.888 & 0.963\\
initial islands per atom & 0.054 & 0.018\\
mean field, part (e) & 0.367 & 0.368\\
walkers, $N(\infty)/\theta$ & $0.354\pm0.002$ & $0.357\pm0.005$
\end{tabular}
\end{center}
The first two rows are sample averages with noise in the last digits; the exact expectation of the monomer fraction is close to $(1-\theta)^6$, which is 0.886 and 0.970. At $\theta=0.02$, eleven per cent of the atoms already belong to islands before the anneal, yet the mean-field density shifts by only about $0.3\%$. This is the cancellation of part (e). The small shift is downward because some initial islands are larger than dimers.

The walkers end $3.7\%$ below $\theta/e$ at $\theta=0.02$ and $2.9\%$ below it at $\theta=0.005$. The difference between the two coverages is within the statistical error, so these runs do not show whether the deviation vanishes for dilute deposits. Initial islands account for little of it. The rest must come from what the mean-field equations leave out, such as spatial correlations and the finite extent of islands. These runs do not separate the causes.

\emph{The real surface.} GaN is usually grown far hotter than this example, often near 1000 K or above, and with the flux on. At 1000 K, the assumed binding would give $449\exp(-0.30\ \mathrm{eV}/k_BT)\approx14$ dissociations per dimer in the time the irreversible model needs to reach the $1\%$ point. Stable dimers are then a poor assumption, and $\theta/e$ is no estimate of the island density. Even in the cold, attraction between Ga adatoms is assumed here, and surface reconstruction may compete with pairing. The figure of $8.3\times10^{12}$ cm$^{-2}$ is thus a property of the model in a GaN-like range of parameters, not a prediction for Ga islands. Where dimers are stable and immobile, the walkers at $\theta=0.02$, which include the geometry of capture on this lattice, give a density about 3 to $4\%$ lower, near $8.0\times10^{12}$ cm$^{-2}$. A constant capture ratio $r=2$, chosen only as an illustration and not determined for this surface, would lower the mean-field density by $12\%$, to $7.3\times10^{12}$ cm$^{-2}$.

\section*{Values computed for the example and the checks}
\begin{verbatim}
site spacing: 3.2 angstrom
site area: 8.868 angstrom^2
coverage theta: 0.020 atoms/site
monomer barrier: 0.40 eV
attempt rate: 1.0e+13 1/s
capture number: 3.0
assumed pair binding: 0.30 eV
assumed dimer hop barrier: 0.60 eV
deposition: 100 K for 10 s
anneal temperature: 200 K
hop rate in anneal: 832.6 1/s
K*theta in anneal: 14.421 1/s
1/e: 0.367879
N/theta, isothermal integration: 0.367879
N/theta, ramp 100 to 210 K: 0.367879
N/theta, random encounters: 0.36786
atoms in random encounters: 200000
final islands: 0.007358 per site
final islands: 8.297e-04 1/angstrom^2
final islands: 8.297e+12 1/cm^2
mean island size: 2.7183 atoms
share of size 2: equations 0.5000, encounters 0.4999
share of size 3: equations 0.3333, encounters 0.3333
share of size 4: equations 0.1250, encounters 0.1252
share of size 5: equations 0.0333, encounters 0.0335
tau at 1% monomers left: 0.97353
time to 1% monomers left: 0.5393 s
N/theta at that time: 0.36775
n/theta at 2 s: integration 4.0892e-06, law 4.0891e-06
relative shift, 0.05 dimers per atom: 0.00134
N/theta for capture ratio 0.5: 0.40662
N/theta for capture ratio 2.0: 0.32240
N/theta for capture ratio 3.0: 0.29381
hops per monomer in deposition: 6.93e-07
hops per monomer to 1% time: 449.1
dissociations per dimer to 1% time: 1.24e-05
hops per dimer to 1% time: 4.10e-03
T for 0.01 dissociations per dimer: 325 K
lattice, theta = 0.020:
  initial monomers per atom: 0.8881
  initial islands per atom: 0.0538
  mean-field N/theta from these: 0.3669
  walkers N/theta: 0.3543 +/- 0.0021
  walkers relative to 1/e: 0.9631
lattice, theta = 0.005:
  initial monomers per atom: 0.9631
  initial islands per atom: 0.0183
  mean-field N/theta from these: 0.3678
  walkers N/theta: 0.3572 +/- 0.0045
  walkers relative to 1/e: 0.9710
\end{verbatim}
